# Effective valence from the force–force correlation (Kumar–Sorbello formula)

## Premises and conventions

I want the force on one ion of a metal that carries a uniform alternating field, expressed through equilibrium fluctuations of the electron–ion force.

- The ions are clamped at positions $\mathbf R_i$ and have charge $Z_ie$, with $e>0$. The electrons have charge $-e$ and mass $m$.
- The volume $\Omega$ is periodic. The electron–ion energy is $V=\sum_i\sum_j v_i(\mathbf r_j-\mathbf R_i)$. The electrons interact through pair potentials that depend on their separations.
- The field is $E\,e^{-i\omega t}$ along $x$. It is the macroscopic field inside the metal, so the uniform part of the Coulomb interaction is already contained in it.
- The frequency $\omega$ carries a positive infinitesimal imaginary part. I keep terms linear in $E$.
- The effective valence $Z_i^*$ is defined by: field-induced force on ion $i$ along $x$ $=Z_i^*eE$.

For operators $A$ and $B$ the retarded susceptibility is

$$\Pi_{AB}(\omega)=\frac{i}{\hbar}\int_0^\infty dt\,e^{i\omega t}\langle[A(t),B(0)]\rangle ,$$

where the average is over the equilibrium state of the field-free Hamiltonian $H$. With this sign, a perturbation $-B\,h\,e^{-i\omega t}$ produces $\delta\langle A\rangle=\Pi_{AB}(\omega)\,h$.

## Step 1: forces and total momentum

The electrons exert on ion $i$ the force

$$F_i=-\frac{\partial V}{\partial X_i}=\sum_j\partial_x v_i(\mathbf r_j-\mathbf R_i),\qquad F=\sum_iF_i .$$

Let $P$ be the total electron momentum along $x$. Pair forces between electrons cancel in $\dot P$, and $[V,P]=i\hbar\sum_j\partial_{x_j}V$. Therefore

$$\dot P=\frac{i}{\hbar}[H,P]=-F .$$

This is Newton's third law in operator form.

## Step 2: response to the field

I describe the field by a uniform vector potential. From $E=-\partial_tA$ its amplitude is $A_\omega=E/(i\omega)$. Replacing $\mathbf p_j$ by $\mathbf p_j+e\mathbf A$ gives the linear perturbation $eA_\omega P/m$, so $h=-eA_\omega/m$ and $B=P$. The operator $F_i$ contains no momentum and is unchanged. Hence

$$\delta\langle F_i\rangle=-\frac{eE}{i\omega m}\,\Pi_{F_iP}(\omega)=\frac{ieE}{m\omega}\,\Pi_{F_iP}(\omega).$$

## Step 3: equation of motion

Let $f(t)=\langle[F_i(t),P(0)]\rangle$. The equilibrium state is stationary, so $f$ depends on the time difference alone and

$$f'(t)=-\langle[F_i(t),\dot P(0)]\rangle=\langle[F_i(t),F(0)]\rangle .$$

I multiply by $(i/\hbar)e^{i\omega t}$ and integrate by parts. The upper limit vanishes because of the imaginary part of $\omega$. With $\Pi_i\equiv\Pi_{F_iF}$,

$$\Pi_i(\omega)=-\frac{i}{\hbar}\langle[F_i,P]\rangle-i\omega\,\Pi_{F_iP}(\omega).$$

The commutator term is fixed by the static limit. In eigenstates of $H$ with populations $p_a$,

$$\Pi_{F_iP}(\omega)=\sum_{ab}\frac{(p_a-p_b)(F_i)_{ab}P_{ba}}{E_b-E_a-\hbar\omega}.$$

Terms with $E_a=E_b$ have $p_a=p_b$ and drop out. In a finite volume the sum therefore stays bounded as $\omega\to0$, and $\omega\Pi_{F_iP}\to0$. This leaves $\Pi_i(0)=-(i/\hbar)\langle[F_i,P]\rangle$, and subtraction gives

$$\Pi_{F_iP}(\omega)=\frac{i}{\omega}\,[\Pi_i(\omega)-\Pi_i(0)] .$$

I insert this into Step 2 and add the direct force $Z_ieE$:

$$\boxed{Z_i^*(\omega)=Z_i-\frac{\Pi_i(\omega)-\Pi_i(0)}{m\omega^2}}$$

The second force in the correlation is the total $F$, because it came from $\dot P$.

**Check on a bound electron.** Let one electron be tied to one ion by $v=\tfrac12m\omega_0^2x^2$. Then $F=m\omega_0^2x$ and $\Pi(\omega)=m\omega_0^4/(\omega_0^2-\omega^2)$. The formula gives $Z^*=Z-\omega_0^2/(\omega_0^2-\omega^2)$. Newton's equation gives the displacement $x=-eE/[m(\omega_0^2-\omega^2)]$, hence the same spring force on the ion. For $Z=1$ the static force vanishes, as it must for a neutral pair.

## Step 4: one weak scatterer in a free-electron gas

Now I take independent electrons at zero temperature and a spherically symmetric ion potential, treated to second order. Ion $i$ is the one explicit scatterer, so $F=F_i$. The volume is sent to infinity after the static subtraction.

Between plane waves, $|\langle\mathbf k'|\partial_xv|\mathbf k\rangle|^2=q_x^2|v_q|^2/\Omega^2$ with $\mathbf q=\mathbf k'-\mathbf k$. With a factor 2 for spin,

$$\operatorname{Im}\Pi_i(\omega)=2\pi\sum_{\mathbf k\mathbf k'}\frac{q_x^2|v_q|^2}{\Omega^2}\,(f_{\mathbf k}-f_{\mathbf k'})\,\delta(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}-\hbar\omega).$$

To first order in $\omega$ the occupation difference acts as $\hbar\omega\,\delta(\varepsilon_{\mathbf k}-E_F)$, so $\operatorname{Im}\Pi_i=\omega\gamma$. Both wave vectors then lie on the Fermi sphere. The density of states per spin and volume is $N_1=mk_F/(2\pi^2\hbar^2)$, and averaging over orientations replaces $q_x^2$ by $q^2/3=2k_F^2(1-\cos\theta)/3$:

$$\gamma=2\pi\hbar N_1^2\,\frac{2k_F^2}{3}\int\frac{d\Omega_\theta}{4\pi}\,|v_q|^2(1-\cos\theta).$$

The Born transport cross section is

$$\sigma_{tr}=\left(\frac{m}{2\pi\hbar^2}\right)^2\int d\Omega_\theta\,|v_q|^2(1-\cos\theta).$$

Eliminating the integral gives $\gamma=\hbar k_F^4\sigma_{tr}/(3\pi^2)$. With $n=k_F^3/(3\pi^2)$ and $mv_F=\hbar k_F$,

$$\gamma=n\,m\,v_F\,\sigma_{tr}.$$

**What about the real part?** I settle this for a contact scatterer, $v_q=g$. The orientation average of $q_x^2$ is then $(k^2+k'^2)/3$. With $w=\hbar\omega/E_F<1$ and energies $y$ in units of $E_F$,

$$\operatorname{Im}\Pi_i=\frac{\gamma E_F}{\hbar}\int_{1-w}^{1}dy\,\sqrt{y(y+w)}\;\frac{2y+w}{2}=\frac{\gamma E_F}{3\hbar}\left[(1+w)^{3/2}-(1-w)^{3/2}\right].$$

For $w>1$ the lower limit is 0 and the second term is absent. I claim that

$$\Pi_i(\omega)-\Pi_i(0)=\frac{i\gamma E_F}{3\hbar}\left[(1+w)^{3/2}-(1-w)^{3/2}\right].$$

The right side is analytic in the upper half-plane. It has the required imaginary part on the whole real axis, since for $w>1$ its second term becomes real. Its difference $D$ from the true response is real on the real axis, so reflection extends $D$ to an entire function. Both responses grow as $|\omega|^{3/2}$, so $D$ is at most linear in $\omega$. It vanishes at $\omega=0$, and the real part of a retarded autocorrelation is even in $\omega$, so $D=0$.

For $\hbar\omega<E_F$ the contact scatterer thus has no real part in the subtracted response. To first order in $\omega$,

$$\Pi_i(\omega)-\Pi_i(0)=i\omega\gamma .$$

I call the resulting contribution to $Z_i^*$ the wind valence:

$$Z_w(\omega)=-\frac{i\gamma}{m\omega}.$$

## Step 5: background relaxation

In the clean gas the drift velocity $u$ obeys $-i\omega mu=-eE$, so $u=-ieE/(m\omega)$. The wind force $Z_weE$ is therefore $\gamma u$: friction of the moving electrons on the ion.

I now add a premise. All other scattering relaxes the drift at a rate $1/\tau$ and leaves the distribution a rigidly shifted Fermi sphere. The friction law survives this. A sphere shifted by $mu/\hbar$ delivers momentum to the ion at the rate

$$\frac{2}{(2\pi)^3}\int_{\rm shifted}d^3k\;\frac{\hbar k}{m}\,\sigma_{tr}\,\hbar k_x=n\,m\,v_F\,\sigma_{tr}\,u$$

to first order in $u$, with the same $\gamma$. The drift equation becomes

$$m\left(-i\omega+\frac1\tau\right)u=-eE ,$$

which amounts to replacing $\omega$ by $\omega+i/\tau$ in the clean result:

$$\boxed{Z_w(\omega)=-\frac{i\gamma}{m(\omega+i/\tau)}=-\frac{\gamma\tau}{m}\,\frac{1+i\omega\tau}{1+\omega^2\tau^2}}$$

For $\omega\to0$ this is $Z_w=-\gamma\tau/m=-n\,v_F\tau\,\sigma_{tr}$. The negative sign means a force along the electron drift, against the field. For $\omega\tau\gg1$ it returns to $-i\gamma/(m\omega)$, from which $\tau$ has dropped out.

## Infrared drive of a model copper line

I model the line as a free-electron gas with the free-electron mass. The assumed parameters are the density $n=$ 8 × 10²⁸ m$^{-3}$, the relaxation time $\tau=$ 2.5 × 10⁻¹⁴ s, and a contact scatterer with $\sigma_{tr}=$ 0.5 Å$^2$. The results below belong to this model.

The drive has a vacuum wavelength of 3000 nm, so $\omega=2\pi c/\lambda=$ 6.28 × 10¹⁴ s$^{-1}$ and $\hbar\omega=$ 0.413 eV. For Cu the compiled Debye temperature is 343 K (listed by Wikipedia), which gives $k_B\Theta_D=$ 29.6 meV. In the Debye model the drive thus lies above every lattice mode, and none is driven at resonance.

I check the premises first:

- $\omega\tau=$ 15.7, so the line is in the regime $\omega\tau\gg1$.
- $E_F=$ 6.77 eV exceeds $\hbar\omega$. The contact formula gives $\operatorname{Im}\Pi_i/(\omega\gamma)=1-\eta$ with $\eta=$ 1.55 × 10⁻⁴, which is the error of the linear law here.
- For s-wave scattering $\sigma_{tr}k_F^2/(4\pi)=\sin^2\delta$, with $\delta$ the phase shift. This equals 0.0707, so the scatterer is weak.

With $v_F=$ 1.54 × 10⁶ m/s, the rate $\gamma/m=nv_F\sigma_{tr}$ is 6.17 × 10¹⁴ s$^{-1}$. The wind valence follows:

| Quantity | Value |
|---|---|
| $Z_w(0)=-\gamma\tau/m$ | −15.4 |
| $\operatorname{Re}Z_w(\omega)$ | −0.0624 |
| $\operatorname{Im}Z_w(\omega)$ | −0.979 |
| $\lvert Z_w(\omega)\rvert$ | 0.981 |
| clean limit $\gamma/(m\omega)$ | 0.983 |

The infrared wind force has an amplitude of 0.981 $eE$, less than a tenth of its static value at the same field. It is almost a quarter period out of phase with the field, because the electron drift is set by inertia and no longer by relaxation.